# Vacancy diffusion averaged over rapidly exchanging charge states: test program

```python
"""
Result under test: a vacancy that in each charge state hops at the same rate
from every site to every neighbour, and exchanges charge with the carriers,
diffuses with D = sum_q p_q D_q.
  q    charge state          p_q  stationary occupation of state q
  w_q  hop rate to ONE neighbour; D_q = 1.5 a^2 w_q (triangular lattice)
  K    exchange generator (columns sum to zero); kappa = capture + emission
The definition side is the full master equation on a real-space lattice.
Model tests use a = 1 and an arbitrary time unit; the example uses nm, s, eV.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import expm_multiply
from scipy.linalg import null_space
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as const

HOPS = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
HOP_X = np.array([i + 0.5 * j for i, j in HOPS])


def shift(size, step):
    return sp.csr_matrix(np.roll(np.eye(size), step, axis=0))


def generator(rates, K, size):
    """Master-equation matrix on a periodic triangular lattice."""
    one = sp.identity(size * size, format="csr")
    moves = [sp.kron(shift(size, i), shift(size, j)) - one for i, j in HOPS]
    blocks = [sum(r * m for r, m in zip(row, moves)) for row in rates]
    return (sp.block_diag(blocks) + sp.kron(sp.csr_matrix(K), one)).tocsr()


def moments(rates, K, start, time, size=51):
    """<x>, <x^2>, <y^2>, <x^4> after a start at the origin."""
    half = size // 2
    i, j = np.meshgrid(np.arange(size) - half, np.arange(size) - half,
                       indexing="ij")
    x, y = (i + 0.5 * j).ravel(), (np.sqrt(0.75) * j).ravel()
    origin = np.zeros(size * size)
    origin[half * size + half] = 1.0
    P = expm_multiply(generator(rates, K, size) * time, np.kron(start, origin))
    P = P.reshape(len(start), -1).sum(axis=0)
    return P @ x, P @ x**2, P @ y**2, P @ x**4


def symmetric(w):
    return np.outer(w, np.ones(6))


def stationary(K):
    v = null_space(K)[:, 0]
    return v / v.sum()


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def lattice_sum(size):
    """sum over hops of 1 - cos(k.hop) for all k of the periodic lattice."""
    m, n = np.meshgrid(np.arange(size), np.arange(size))
    return sum(1 - np.cos(2 * np.pi * (m * i + n * j) / size)
               for i, j in HOPS).ravel()


# Three charge states, exchange without detailed balance, slow and fast
w3 = np.array([0.05, 0.30, 0.60])
K3 = np.array([[0, 0.2, 0.8], [1.0, 0, 0.1], [0.1, 0.5, 0]])
K3 = K3 - np.diag(K3.sum(axis=0))
p3 = stationary(K3)
D3 = p3 @ (1.5 * w3)
measured3 = []
for speed in (0.02, 20.0):
    _, xx, yy, _ = moments(symmetric(w3), speed * K3, p3, 3.0)
    measured3.append((xx + yy) / 12.0)
    assert close(measured3[-1], D3, 1e-6) and close(xx, yy, 1e-6)
late = [sum(moments(symmetric(w3), 5 * K3, np.array([1.0, 0, 0]), t)[1:3])
        for t in (2.0, 3.0)]
assert close((late[1] - late[0]) / 4, D3, 1e-5)

# Fast exchange: all slow decay rates tend to the averaged walker's rates
S = lattice_sum(6)
gap = []
for speed in (300.0, 3000.0):
    full = np.linalg.eigvals(generator(symmetric(w3), speed * K3, 6).toarray())
    slow = np.sort(full.real)[-S.size:]
    gap.append(np.max(np.abs(slow - np.sort(-(p3 @ w3) * S))))
assert 8 < gap[0] / gap[1] < 12

# Two charge states: transient, fourth cumulant, spectrum, field
w2 = np.array([0.05, 0.50])
D2 = 1.5 * w2
p2 = np.array([0.4, 0.6])
Dbar = p2 @ D2
t2 = 4.0


def two_state(kappa):
    c, e = 0.6 * kappa, 0.4 * kappa
    return np.array([[-c, e], [c, -e]])


def memory(kappa, t):
    return (t - (1 - np.exp(-kappa * t)) / kappa) / kappa


_, xx, yy, _ = moments(symmetric(w2), two_state(0.5), np.array([1.0, 0]), t2)
msd_lattice = xx + yy
msd_formula = 4 * (Dbar * t2 - 0.6 * (D2[1] - D2[0])
                   * (1 - np.exp(-0.5 * t2)) / 0.5)
assert close(msd_lattice, msd_formula, 1e-6)

kurtosis = []
for kappa in (0.5, 50.0):
    _, xx, _, x4 = moments(symmetric(w2), two_state(kappa), p2, t2)
    cumulant = (2.25 * (p2 @ w2) * t2
                + 24 * p2.prod() * (D2[1] - D2[0])**2 * memory(kappa, t2))
    assert close(x4 - 3 * xx**2, cumulant, 1e-5)
    kurtosis.append(x4 / xx**2 - 3)
kurtosis_single = 2.25 * (p2 @ w2) * t2 / (2 * Dbar * t2)**2

kappa = 1000.0
full = np.linalg.eigvals(generator(symmetric(w2), two_state(kappa), 6).toarray())
slow = np.sort(full.real)[-S.size:]
first = -(p2 @ w2) * S
second = first + p2.prod() * ((w2[1] - w2[0]) * S)**2 / kappa
err_first = np.max(np.abs(slow - np.sort(first)))
err_second = np.max(np.abs(slow - np.sort(second)))
assert err_second < 0.02 * err_first

biased = symmetric(w2)
biased[1] *= np.exp(0.4 * HOP_X)         # only the charged state feels the field
drift = biased @ HOP_X
Dx = 0.5 * biased @ HOP_X**2
field_excess = []
for kappa in (2.0, 50.0):
    x1, xx, _, _ = moments(biased, two_state(kappa), p2, t2)
    extra = p2.prod() * (drift[1] - drift[0])**2
    assert close(xx - x1**2,
                 2 * (p2 @ Dx) * t2 + 2 * extra * memory(kappa, t2), 1e-6)
    field_excess.append(extra / kappa / (p2 @ Dx))

# Counterexample: chain with alternating barriers, swapped by the charge
strong, weak, sites = 1.0, 0.01, 200


def chain(even, odd):
    M = np.zeros((sites, sites))
    for s in range(sites):
        r, n = (even if s % 2 == 0 else odd), (s + 1) % sites
        M[s, n] += r
        M[n, s] += r
        M[s, s] -= r
        M[n, n] -= r
    return M


def chain_D(kappa):
    flip = 0.5 * kappa * np.array([[-1, 1], [1, -1]])
    M = np.kron(np.diag([1, 0]), chain(strong, weak))
    M = M + np.kron(np.diag([0, 1]), chain(weak, strong))
    M = M + np.kron(flip, np.eye(sites))
    return -np.linalg.eigvalsh(M)[-2] / (2 * np.pi / sites)**2


chain_slow, chain_fast = chain_D(1e-4), chain_D(1e4)
chain_each = 2 * strong * weak / (strong + weak)
chain_mean_rates = (strong + weak) / 2
assert close(chain_slow, chain_each, 0.02)        # finite exchange rate
assert close(chain_fast, chain_mean_rates, 2e-3)  # finite ring and rate

# Example: sulphur-vacancy regime of monolayer MoS2, rough round parameters
T, a, nu = 900.0, 0.32, 1e13             # K, nm, 1/s
barrier = np.array([2.3, 2.1])           # eV: neutral, negative
depth, n, mass, C = 0.4, 2e11, 0.5, 0.01  # eV, cm^-2, m_e, cm^2/s
g_ratio = 2.0                            # spin degeneracy negative/neutral
kT = const.k * T / const.e
Nc = 4 * mass * const.m_e * const.k * T / (2 * np.pi * const.hbar**2) * 1e-4
w = nu * np.exp(-barrier / kT)
Dq = 1.5 * a**2 * w


def occupation(density, level=depth, band=1.0):
    ratio = g_ratio * density / (Nc * band) * np.exp(level / kT)
    return np.array([1, ratio]) / (1 + ratio)


def D_of(density, level=depth, band=1.0):
    return occupation(density, level, band) @ Dq


n1 = Nc * np.exp(-depth / kT) / g_ratio
capture, emission = C * n, C * n1
p = stationary(np.array([[-capture, emission], [capture, -emission]]))
D = p @ Dq


def band_filling(eta):
    return quad(lambda u: 1 / (1 + np.exp(u - eta)), 0, 60)[0]


eta = brentq(lambda h: band_filling(h) - n / Nc, -15, 5)
gibbs = g_ratio * np.exp(eta + depth / kT)
p_gibbs = np.array([1, gibbs]) / (1 + gibbs)
assert close(p_gibbs[1], p[1], 0.01)     # electron-gas degeneracy left out of p
assert close(D_of(n), D, 1e-9)

rate = capture + emission
S_max = lattice_sum(6).max()
shape = p.prod() * (w[1] - w[0])**2 * S_max / (rate * (p @ w))
C_min = 100 * 6 * w[1] / (n + n1)
F = 0.01                                 # V/nm, that is 0.1 MV/cm
v = Dq[1] * F / kT
valley = 1 + (6 * 0.6) / (2 * mass) * np.exp(-0.2 / kT)
p_double = p[1] * np.exp(eta) / 2
double_D = p_double * Dq[1] * np.exp(0.2 / kT) / D
n_vac, eps = 1e12, 4.0                   # cm^-2, relative permittivity
spacing = 1e7 / np.sqrt(n_vac)           # nm
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps * spacing * 1e-9)
wigner = (const.h * nu / (const.k * T))**2 / 24

print(f"3 states: p = {p3.round(4)}, sum pD = {D3:.5f} a^2/time")
print(f"  lattice D, slow/fast exchange: {measured3[0]:.5f} {measured3[1]:.5f}")
print(f"  spectrum gap, exchange x1 / x10: {gap[0]:.2e} {gap[1]:.2e} 1/time")
print(f"2 states: w = {w2}, p = {p2}, t = {t2}, sum pD = {Dbar:.4f}")
print(f"  neutral start, kappa 0.5: MSD lattice {msd_lattice:.5f} a^2")
print(f"  same from formula {msd_formula:.5f}; 4Dt = {4*Dbar*t2:.5f} a^2")
print(f"  excess kurtosis kappa 0.5 / 50: {kurtosis[0]:.4f} {kurtosis[1]:.4f}")
print(f"  excess kurtosis of averaged walker: {kurtosis_single:.4f}")
print(f"  spectrum error, 1st/2nd order: {err_first:.2e} {err_second:.2e}")
print(f"  long-time field excess/D, kappa 2 / 50: {field_excess[0]:.4f}"
      f" {field_excess[1]:.4f}")
print(f"Chain: rates {strong} {weak}; D of each charge {chain_each:.4f} a^2/time")
print(f"  lattice D slow {chain_slow:.4f}, fast {chain_fast:.4f} a^2/time")
print(f"  D from mean rates {chain_mean_rates:.4f} a^2/time")
print(f"Example: T = {T:.0f} K, kT = {kT:.5f} eV, a = {a} nm, nu = {nu:.0e} 1/s")
print(f"  barriers neutral, negative: {barrier} eV; level depth {depth} eV")
print(f"  n = {n:.1e} cm^-2, mass {mass} m_e, C = {C} cm^2/s, g = {g_ratio:.0f}")
print(f"  Nc = {Nc:.3e} cm^-2, n1 = {n1:.3e} cm^-2")
print(f"  p neutral, negative: {p[0]:.4f} {p[1]:.4f}")
print(f"  w neutral, negative: {w[0]:.3f} {w[1]:.3f} 1/s per neighbour")
print(f"  D neutral, negative: {Dq[0]:.4f} {Dq[1]:.4f} nm^2/s")
print(f"  D average = {D:.4f} nm^2/s = {D*1e-14:.3e} cm^2/s")
print(f"  share of D from negative state: {p[1]*Dq[1]/D:.4f}")
print(f"  rms distance in 1 s: {np.sqrt(4*D):.3f} nm")
for dens in (2e10, 2e11, 2e12):
    print(f"  n = {dens:.0e} cm^-2: p_neg = {occupation(dens)[1]:.4f},"
          f" D = {D_of(dens):.4f} nm^2/s")
print(f"  capture {capture:.2e}, emission {emission:.2e} 1/s")
print(f"  exchange / fastest total hop rate: {rate/(6*w[1]):.2e}")
print(f"  largest relative shape correction: {shape:.1e}")
print(f"  C for exchange = 100 x hopping: {C_min:.1e} cm^2/s")
print("Neglected effects:")
print(f"  upper bound on exchange chance in a 1 ps crossing: {rate*1e-12:.1e}")
print(f"  electron-gas degeneracy: D changes by {100*(p_gibbs@Dq/D-1):.2f} %")
print(f"  valleys 0.2 eV up (6, 0.6 m_e): D by {100*(D_of(n,band=valley)/D-1):.1f} %")
print(f"  2- level at band edge: p = {p_double:.1e}")
print(f"  2- with barrier 0.2 eV lower: adds {100*double_D:.1f} % to D")
print(f"  tunnelling (Wigner): rates up {100*wigner:.1f} %")
print(f"  field 0.1 MV/cm: eFa/kT = {F*a/kT:.4f}")
print(f"  mean drift {p[1]*v:.3f} nm/s; field excess/D = {p.prod()*v**2/rate/D:.1e}")
print(f"  vacancies {n_vac:.0e} cm^-2: spacing {spacing:.1f} nm, eps {eps:.0f}")
print(f"  Coulomb energy at spacing: {coulomb:.4f} eV")
print(f"  level shifted by -/+ that: D = {D_of(n,depth-coulomb):.3f}"
      f" / {D_of(n,depth+coulomb):.3f} nm^2/s")
print(f"  encounter time spacing^2/4D: {spacing**2/(4*D):.1f} s")
print(f"  level depth -/+ 0.1 eV: D = {D_of(n,depth-0.1):.3f}"
      f" / {D_of(n,depth+0.1):.3f} nm^2/s")
print(f"  both barriers off by 0.1 eV: D off by factor {np.exp(0.1/kT):.2f}")
print("all good")
```

Output:

```
3 states: p = [0.2816 0.4417 0.2767], sum pD = 0.46893 a^2/time
  lattice D, slow/fast exchange: 0.46893 0.46893
  spectrum gap, exchange x1 / x10: 7.05e-03 7.06e-04 1/time
2 states: w = [0.05 0.5 ], p = [0.4 0.6], t = 4.0, sum pD = 0.4800
  neutral start, kappa 0.5: MSD lattice 4.87849 a^2
  same from formula 4.87849; 4Dt = 7.68000 a^2
  excess kurtosis kappa 0.5 / 50: 1.0036 0.2095
  excess kurtosis of averaged walker: 0.1953
  spectrum error, 1st/2nd order: 3.94e-03 3.18e-06
  long-time field excess/D, kappa 2 / 50: 0.0886 0.0035
Chain: rates 1.0 0.01; D of each charge 0.0198 a^2/time
  lattice D slow 0.0198, fast 0.5049 a^2/time
  D from mean rates 0.5050 a^2/time
Example: T = 900 K, kT = 0.07756 eV, a = 0.32 nm, nu = 1e+13 1/s
  barriers neutral, negative: [2.3 2.1] eV; level depth 0.4 eV
  n = 2.0e+11 cm^-2, mass 0.5 m_e, C = 0.01 cm^2/s, g = 2
  Nc = 3.240e+13 cm^-2, n1 = 9.324e+10 cm^-2
  p neutral, negative: 0.3180 0.6820
  w neutral, negative: 1.320 17.399 1/s per neighbour
  D neutral, negative: 0.2027 2.6724 nm^2/s
  D average = 1.8872 nm^2/s = 1.887e-14 cm^2/s
  share of D from negative state: 0.9658
  rms distance in 1 s: 2.748 nm
  n = 2e+10 cm^-2: p_neg = 0.1766, D = 0.6390 nm^2/s
  n = 2e+11 cm^-2: p_neg = 0.6820, D = 1.8872 nm^2/s
  n = 2e+12 cm^-2: p_neg = 0.9555, D = 2.5624 nm^2/s
  capture 2.00e+09, emission 9.32e+08 1/s
  exchange / fastest total hop rate: 2.81e+07
  largest relative shape correction: 1.4e-08
  C for exchange = 100 x hopping: 3.6e-08 cm^2/s
Neglected effects:
  upper bound on exchange chance in a 1 ps crossing: 2.9e-03
  electron-gas degeneracy: D changes by 0.09 %
  valleys 0.2 eV up (6, 0.6 m_e): D by -7.1 %
  2- level at band edge: p = 2.1e-03
  2- with barrier 0.2 eV lower: adds 3.9 % to D
  tunnelling (Wigner): rates up 1.2 %
  field 0.1 MV/cm: eFa/kT = 0.0413
  mean drift 0.235 nm/s; field excess/D = 4.7e-12
  vacancies 1e+12 cm^-2: spacing 10.0 nm, eps 4
  Coulomb energy at spacing: 0.0360 eV
  level shifted by -/+ that: D = 1.621 / 2.113 nm^2/s
  encounter time spacing^2/4D: 13.2 s
  level depth -/+ 0.1 eV: D = 1.120 / 2.391 nm^2/s
  both barriers off by 0.1 eV: D off by factor 3.63
all good
```
